\section*{Surface Tension and Surface Diffusion in Smoothing a Growing Film}

\section{Problem}

A film grows at mean rate $V$ on a substrate that carries a shallow ripple. Let $h(x,y,t)$ be the height measured from the mean growth front. Two processes smooth the surface, and random arrival of atoms roughens it:
\begin{equation}
\frac{\partial h}{\partial t}=v\nabla^2h-K\nabla^4h+\eta ,\qquad v>0,\quad K>0 .
\label{eq:model}
\end{equation}
The coefficient $v$ is called a surface tension because a stretched membrane relaxes by the same term. The name says nothing about its origin.

\begin{enumerate}
\item Find a microscopic origin for each smoothing term.
\item For which ripple wavelengths does the $v$ term smooth faster than the $K$ term, and how sharp is the change? How long must growth last for it to matter?
\item What lateral distance marks the same change in the noise-driven roughness?
\item Evaluate the answers for $v=4\ \mathrm{nm^2/s}$, $K=10^4\ \mathrm{nm^4/s}$ and a ripple amplitude of 2 nm, for growth conditions like those of GaAs homoepitaxy at 870 K and one monolayer per second. Estimate the effects left out.
\end{enumerate}

\section{Solution}

\subsection{Origin of the two terms}

Uniform deposition only moves the mean front. What remains is transport along the surface. If $\mathbf j$ is the volume crossing unit length of a line per unit time, conservation of volume gives $\partial h/\partial t=-\nabla\cdot\mathbf j$.

\emph{The $v$ term.} Take a staircase of steps of height $a$. Where the slope is $m=|\nabla h|$, the terraces have width $w=a/m$. Suppose that an atom landing within a distance $c<w$ of a descending edge is carried downhill by $c$. A fraction $c/w$ of the atoms does so, and the mean downhill displacement per atom is
\begin{equation}
\delta_{\rm down}=c\,\frac{c}{w}=\frac{c^2}{a}\,m .
\end{equation}
Volume arrives at rate $V$ per unit area, so the current is $V\delta_{\rm down}$, directed downhill:
\begin{equation}
\mathbf j_v=-v\nabla h,\qquad v=\frac{Vc^2}{a}.
\label{eq:v}
\end{equation}
Then $-\nabla\cdot\mathbf j_v=v\nabla^2h$. This $v$ vanishes when deposition stops; it is a kinetic coefficient.

\emph{The $K$ term.} The true surface energy enters here. Assume that it varies smoothly with slope, which excludes a facet. For an isotropic energy $\gamma$ per area and small slopes,
\begin{equation}
E=\gamma\int\left(1+\tfrac12|\nabla h|^2\right)d^2r,\qquad
\delta E=\gamma\int\nabla h\cdot\nabla\delta h\,d^2r=-\gamma\int(\nabla^2h)\,\delta h\,d^2r ,
\end{equation}
after integration by parts. Adding one atomic unit of volume $\Omega$ at a point means $\int\delta h\,d^2r=\Omega$, so its chemical potential is $\mu=-\gamma\Omega\nabla^2h$. It is positive on crests, where $\nabla^2h<0$.

Adatoms of density $n$ and diffusivity $D_s$ have mobility $D_s/kT$ and drift down the gradient of $\mu$. Their number current is $-(D_sn/kT)\nabla\mu$. Multiplication by $\Omega$ gives the volume current
\begin{equation}
\mathbf j_K=\frac{D_sn\gamma\Omega^2}{kT}\,\nabla\nabla^2h\equiv K\nabla\nabla^2h,
\qquad K=\frac{D_sn\gamma\Omega^2}{kT},
\label{eq:K}
\end{equation}
and $-\nabla\cdot\mathbf j_K=-K\nabla^4h$.

\subsection{Crossover wavelength}

Without noise, insert $h=A(t)\cos qx$ with $q=2\pi/L$. Since $\nabla^2\cos qx=-q^2\cos qx$ and $\nabla^4\cos qx=q^4\cos qx$,
\begin{equation}
\frac{dA}{dt}=-\Lambda A,\qquad \Lambda(q)=vq^2+Kq^4 .
\label{eq:rate}
\end{equation}
Both terms damp the ripple. Their ratio is
\begin{equation}
\frac{vq^2}{Kq^4}=\frac{v}{Kq^2}=\frac{vL^2}{4\pi^2K}=\left(\frac{L}{L^*}\right)^2,
\qquad
L^*=2\pi\sqrt{\frac Kv}.
\label{eq:Lstar}
\end{equation}
The $v$ term is therefore the larger one for $L>L^*$, and the $K$ term for $L<L^*$. Each derivative brings a factor $q$, so on a long wave the term with four derivatives is weakened more than the term with two.

The change is gradual. At $L=nL^*$ the $v$ term supplies the fraction
\begin{equation}
\frac{vq^2}{vq^2+Kq^4}=\frac{n^2}{1+n^2}
\end{equation}
of the decay rate: 20\% at $L^*/2$, 50\% at $L^*$, 80\% at $2L^*$ and 90\% at $3L^*$. Dropping the $K$ term thus needs a wavelength of several $L^*$, not merely one above $L^*$.

\emph{Time.} At $q^*=2\pi/L^*=\sqrt{v/K}$ the two terms are each $v^2/K$, so
\begin{equation}
\Lambda^*=\frac{2v^2}{K},\qquad \frac1{\Lambda^*}=\frac{K}{2v^2}.
\end{equation}
After a time $t$, the ripples that have decayed appreciably are those with $\Lambda t>1$. If $t\ll K/2v^2$, they all lie in the range governed by $K$, and the condition $Kq^4t>1$ gives $L<2\pi(Kt)^{1/4}$. If $t\gg K/2v^2$, the limit is set by $v$: $L<2\pi(vt)^{1/2}$. In a short growth run, surface tension still dominates the decay of long ripples, but that decay is too slow to be noticed.

\emph{Sign of $v$.} If the net current is uphill and proportional to the slope, $v<0$ and $\Lambda=-|v|q^2+Kq^4$. This is negative for $q^2<|v|/K$, so ripples longer than $2\pi\sqrt{K/|v|}$ grow. The same length, with $|v|$ in place of $v$, then bounds an unstable band, and the statement about smoothing fails. An uphill current that is not proportional to the slope, such as the one a step-edge barrier causes on gentle slopes (see below), does not define a single length of this kind.

\subsection{Lateral distance in the noisy surface}

Let the noise satisfy $\langle\eta(\mathbf r,t)\eta(\mathbf r',t')\rangle=2D\,\delta(\mathbf r-\mathbf r')\delta(t-t')$. The spectrum $S(q)$ of $h$ then obeys $dS/dt=-2\Lambda S+2D$, with the steady value $S=D/\Lambda$. Put $\ell=\sqrt{K/v}$ and split into partial fractions:
\begin{equation}
S=\frac{D}{vq^2(1+\ell^2q^2)}
=\frac Dv\left[\frac1{q^2}-\frac1{q^2+\ell^{-2}}\right].
\end{equation}
In two dimensions $1/q^2$ is the transform of $-\ln(r)/2\pi$, up to a constant, and $1/(q^2+\ell^{-2})$ is that of $K_0(r/\ell)/2\pi$, where $K_0$ is the modified Bessel function. The height correlation is therefore
\begin{equation}
G(r)=\text{const}-\frac{D}{2\pi v}\left[\ln\frac r\ell+K_0\!\left(\frac r\ell\right)\right].
\end{equation}
The constant diverges with the size of the system but cancels in the mean square height difference $C(r)=\langle[h(\mathbf r)-h(0)]^2\rangle=2[G(0)-G(r)]$. For $r\to0$, $K_0(r/\ell)\to-\ln(r/2\ell)-\gamma_E$, with $\gamma_E=0.577$ Euler's constant, so the square bracket tends to $\ln2-\gamma_E$. Subtraction gives
\begin{equation}
C(r)=\frac{D}{\pi v}\left[\ln\frac{r}{2\ell}+\gamma_E+K_0\!\left(\frac r\ell\right)\right].
\label{eq:C}
\end{equation}

For $r\gg\ell$ the Bessel function dies exponentially and the logarithm of a pure $v$ surface remains. For $r\ll\ell$, the next terms of the small-argument series give
\begin{equation}
C(r)\simeq\frac{Dr^2}{4\pi K}\left[\ln\frac{2\ell}{r}+1-\gamma_E\right],
\end{equation}
where $v$ survives only inside the logarithm. The lateral distance that separates the regimes is thus of order $\ell$, well below $L^*$: $K_0$ is 0.421 at $r=\ell$ and $9.2\times10^{-4}$ at $r=2\pi\ell=L^*$. At $r=\ell$ the small-$r$ form is still within 9\% while the logarithm alone is negative; the two limiting forms cross at $r=1.7\ell$, and the logarithm is within 4\% at $r=3\ell$. The length $L^*$ is a full wavelength; it should not be read as the width of a single feature.

\subsection{Numbers}

The given coefficients yield
\begin{equation}
\ell=\sqrt{\frac{10^4}{4}}\ \mathrm{nm}=50\ \mathrm{nm},\qquad
L^*=2\pi\times50\ \mathrm{nm}=314\ \mathrm{nm}=0.314\ \mu\mathrm m .
\end{equation}
As a test of \eqref{eq:Lstar}, the decay rates under each term alone were found from a finite-difference surface with 64 points per wavelength. They became equal at 314.0 nm, against 314.2 nm from the formula.

The characteristic time is $K/2v^2=10^4/32\ \mathrm s=312.5$ s. A run of 600 s, which deposits 169 nm, lasts about two such times, so ripples near $L^*$ decay visibly. The table lists three ripples, each starting at 2 nm.

\begin{center}
\begin{tabular}{lccc}
\hline
$L$ (nm) & 100 & 314 & 1000\\
\hline
$vq^2$ ($10^{-3}$/s) & 15.8 & 1.60 & 0.158\\
$Kq^4$ ($10^{-3}$/s) & 156 & 1.60 & 0.0156\\
share of $v$ & 9\% & 50\% & 91\%\\
$1/\Lambda$ (s) & 5.8 & 312.5 & 5764\\
left at 600 s (nm) & $\ll a$ & 0.29 & 1.8\\
\hline
\end{tabular}
\end{center}

The 100 nm ripple is removed almost entirely by surface diffusion. The 1000 nm ripple is governed by $v$, yet it loses only a tenth of its height, because 600 s is about a tenth of its decay time. Within \eqref{eq:model}, surface tension dominates there without being fast; on a stepped surface a term omitted from the model can be larger still (see uneven terraces below).

\subsection{Comparison with the real case}

One monolayer of GaAs(001) has $a=0.2825$ nm for a rough lattice constant of 0.565 nm, so $V=0.2825$ nm/s, or $1.02\ \mu$m/h. This is an ordinary rate for molecular beam epitaxy. The values of $v$ and $K$ are round model parameters, not measurements. Their plausibility can be judged from what they imply. Equation \eqref{eq:v} gives
\begin{equation}
c=\sqrt{\frac{va}{V}}=\sqrt{\frac{4\times0.2825}{0.2825}}\ \mathrm{nm}=2.0\ \mathrm{nm},
\end{equation}
about five surface spacings of 0.4 nm. A carry of a single spacing would give $v=0.16\ \mathrm{nm^2/s}$ and an $L^*$ five times longer, so $v$ is also uncertain and the mechanism behind \eqref{eq:v} is one possible origin, not an established one for GaAs. With rough inputs $\gamma=0.8\ \mathrm{J/m^2}=4.99\ \mathrm{eV/nm^2}$, $n=0.1\ \mathrm{nm^{-2}}$, $\Omega=0.0451\ \mathrm{nm^3}$ and $kT=0.0750$ eV, equation \eqref{eq:K} requires $D_s=KkT/(\gamma\Omega^2n)=7.4\times10^5\ \mathrm{nm^2/s}$. For hops of 0.4 nm attempted $10^{13}$ times per second, $D_s=\tfrac14(0.4\ \mathrm{nm})^2(10^{13}/\mathrm s)\,e^{-E/kT}$, which means a barrier $E=0.99$ eV. That is a reasonable size for a hopping barrier, but the adatom density is little more than a guess. An error of a factor 10 in $K$ changes $L^*$ by $\sqrt{10}$, to about 100 nm or 1000 nm. The result for this material is therefore at best an order of magnitude, and it rests on the smooth surface energy assumed for \eqref{eq:K}, which is examined under atomic steps below.

\subsection{Effects left out}

\emph{Step-edge barrier.} This can overturn the result. Let adatoms diffuse on a terrace $0<x<w$, with an ascending edge at $x=0$ that absorbs them freely and a descending edge at $x=w$ that hinders them. With arrival rate $F$ and $n$ now the excess density,
\begin{equation}
D_sn''=-F,\qquad n(0)=0,\qquad -D_sn'(w)=\frac{D_s}{\ell_b}\,n(w),
\end{equation}
where $\ell_b$ measures the barrier. The solution is $n=Bx-Fx^2/2D_s$. The condition at $w$ reads
\begin{equation}
Fw-D_sB=\frac1{\ell_b}\left(D_sBw-\frac{Fw^2}{2}\right)
\;\Rightarrow\;
D_sB=\frac{Fw(\ell_b+w/2)}{w+\ell_b},
\end{equation}
and hence
\begin{equation}
D_sn(w)=D_sBw-\frac{Fw^2}2=\frac{Fw^2\ell_b}{2(w+\ell_b)} .
\end{equation}
The current averaged over the terrace is $-D_s[n(w)-n(0)]/w$, directed towards the ascending edge. Division by $F$ gives the mean uphill displacement per atom,
\begin{equation}
\delta_{\rm up}=\frac{w\ell_b}{2(w+\ell_b)} .
\end{equation}
On the steepest part of the ripple at $L^*$ the slope is $Aq^*=2\times0.02=0.04$, so $w=7.06$ nm and $\delta_{\rm down}=c^2/w=0.57$ nm. Setting $\delta_{\rm up}=\delta_{\rm down}$ gives
\begin{equation}
\ell_b=\frac{2\delta_{\rm down}}{1-2\delta_{\rm down}/w}=1.35\ \mathrm{nm}.
\end{equation}
This simple sum treats the two displacements as independent, which they are not: a carried atom starts its diffusion near the ascending edge of the next terrace. An atom starting at $x$ leaves over the descending edge with probability $x/(w+\ell_b)$, so its mean uphill displacement is $x\ell_b/(w+\ell_b)$. Carrying lowers the mean starting point from $w/2$ to $w/2-c+c^2/w$. Balance with $c^2/w$ then gives $\ell_b=2c^2/(w-2c)=2.6$ nm, about twice the first estimate. A barrier length of a few nanometres is thus enough to cancel the downhill current there. On gentler slopes the uphill part gains, as long as no islands form on the terraces: for $w\gg\ell_b$ it tends to $\ell_b/2$, while $c^2/w$ tends to zero. This condition is doubtful. With the $D_s$ found above and a site area of $0.16\ \mathrm{nm^2}$, $D_s/F$ is $4.6\times10^6$ in site units. Its sixth and fourth roots, rough scales for the island spacing, are 5 and 18 nm. The narrowest terraces are 7 nm at $L^*$ and 22 nm at 1000 nm, and those near the crests are wider. The use of $L^*$ for a real film thus requires evidence that the net current is downhill at the slopes concerned.

\emph{Temperature.} With $v$, $n$ and $\gamma$ held fixed, the hopping barrier makes $L^*$ 253 nm at 840 K and 385 nm at 900 K, a change of about 20\% for 30 K. If $n$ also rises with temperature, the change is larger.

\emph{Growth along the local normal.} This can occur in vapour deposition from a gas. The vertical rate is then $V\sqrt{1+|\nabla h|^2}\simeq V+\tfrac12V|\nabla h|^2$. For a cosine ripple the extra term has the peak value $\tfrac12VA^2q^2$. Relative to the peak linear rate $\Lambda^*A=2vq^{*2}A$, this is
\begin{equation}
\frac{VA}{4v}=\frac{0.2825\times2}{16}=3.5\%
\end{equation}
at the start, for $L=L^*$. For $L\gg L^*$, where $\Lambda\simeq vq^2$, the ratio at the same amplitude doubles to 7\%. Because $\sin^2qx=\tfrac12(1-\cos2qx)$, the term shifts the mean height and drives a second harmonic, without acting directly on the ripple itself. Numerical integration at $L^*$ gave a second harmonic of at most 0.0024 nm, and changed the ripple amplitude at $t=1/\Lambda^*$ by only 0.005\% of its linear value.

\emph{Shot noise.} For independent arrivals, the number landing on an area $\mathcal A$ in time $t$ has variance $V\mathcal At/\Omega$. The variance of the mean height is then $(\Omega/\mathcal A)^2V\mathcal At/\Omega=V\Omega t/\mathcal A$. The noise $\eta$ gives $2Dt/\mathcal A$, so $D=V\Omega/2=6.4\times10^{-3}\ \mathrm{nm^4/s}$. Equation \eqref{eq:C} at $r=L^*$ yields an rms height difference of 0.030 nm. For shot noise acting on an initially flat film this steady value is an upper limit, since $S$ rises towards $D/\Lambda$ from below.

\emph{Thermal noise.} Surface diffusion also fluctuates, which \eqref{eq:model} with white noise leaves out. Without growth, equipartition requires $S=kT/\gamma q^2$. Since the $K$ term damps at the rate $Kq^4$, the diffusion noise must replace $D$ by $K(kT/\gamma)q^2$. At $q^*$ this is 0.06 $\mathrm{nm^4/s}$, about nine times the shot noise. In this continuum picture the rms height difference at $r=L^*$ is 0.1 to 0.2 nm, depending on the shortest wavelength counted. This is still small beside the 2 nm ripple, but equation \eqref{eq:C} describes only the shot-noise part of the roughness.

\emph{Atomic steps.} These height differences are below one monolayer, so the discreteness of the lattice, absent from \eqref{eq:model}, cannot be ignored. A flat crystal face is thermally rough only if $\gamma a^2/kT<\pi/2$, where $\gamma$ stands for the surface stiffness. The inputs above give 5.3. With them the flat (001) face would be a facet in equilibrium, its thermal roughness at long wavelengths would be far below the continuum estimate, and the isotropic formula \eqref{eq:K} would not be justified. For a real film, $K$ should therefore be treated as an effective coefficient, and the $K\nabla^4h$ law itself checked against the observed decay of ripples. Discreteness also limits the decay law. The ripple at $L^*$ reaches an amplitude of one monolayer after $\ln(2/0.2825)/\Lambda^*=612$ s, and the exponential should not be trusted beyond that point. For the 100 nm ripple this limit comes after about 11 s, which is why the table gives no amplitude for it.

\emph{Uneven terraces.} Where the terrace width changes along the ripple, atoms that diffuse to both edges of each terrace add a term $(Va^2/12)\,\partial_x^2(1/m^2)$ to the growth rate. At mid-height of a cosine ripple it equals $Va^2/6A^2$, a fraction $Va^2/6A^3\Lambda$ of the peak linear rate $\Lambda A$. For the 2 nm ripple at $L^*$ this is about 15\%, and it is the smallest value along the ripple: the term exceeds the peak linear rate where $|h|$ is above about $0.7A$, which is roughly half of the wavelength. The fraction grows as $A^{-3}$ while the ripple decays, and for the 2 nm ripple at 1000 nm it is already 2.7 at mid-height. Near the crests and troughs the terraces become wide, and this expression fails there, as it does wherever islands form. For a cosine ripple the term contains only even harmonics, so it does not act directly on the ripple's amplitude but distorts its shape. A distorted profile need not decay at the linear rate, so for a profile made of few steps in pure step flow the linear law is not a controlled approximation, least of all at the long wavelengths where $v$ outweighs $K$.

Evaporation, strain, gas transport and the anisotropy of the crystal surface are also left out. If $K$ differs by a factor $R$ between two surface directions at equal $v$, the crossover wavelengths along them differ by $\sqrt R$. The numerical output below lists the main computed values, but not every estimate of the omitted effects.

\section*{Values computed for the example and the checks}
\begin{verbatim}
input v = 4.0 nm^2/s, K = 1.0e+04 nm^4/s
input ripple amplitude = 2.0 nm, T = 870 K
rough lattice constant = 0.565 nm
rough surface energy = 0.8 J/m^2 = 4.99 eV/nm^2
rough adatom density = 0.1 nm^-2
rough hop length = 0.4 nm, attempt rate = 1e+13 1/s
monolayer height = 0.2825 nm, pair volume = 0.0451 nm^3
growth rate V = 0.2825 nm/s = 1.02 um/h
kT = 0.0750 eV
ell = sqrt(K/v) = 50.0 nm
crossover wavelength L* = 314.2 nm = 0.314 um
L* from equal measured rates = 314.0 nm
share of v term at 0.5 L* = 20 %
share of v term at 1.0 L* = 50 %
share of v term at 2.0 L* = 80 %
share of v term at 3.0 L* = 90 %
growth time = 600 s, thickness = 169 nm
L = 100.0 nm: v q^2 = 1.579e-02 1/s, K q^4 = 1.559e-01 1/s
  total = 1.716e-01 1/s, 1/rate = 5.8 s
  amplitude left = 3.75e-45 nm
L = 314.2 nm: v q^2 = 1.600e-03 1/s, K q^4 = 1.600e-03 1/s
  total = 3.200e-03 1/s, 1/rate = 312.5 s
  amplitude left = 0.293 nm
L = 1000.0 nm: v q^2 = 1.579e-04 1/s, K q^4 = 1.559e-05 1/s
  total = 1.735e-04 1/s, 1/rate = 5763.7 s
  amplitude left = 1.8 nm
implied adatom diffusivity = 7.38e+05 nm^2/s = 7.4e-09 cm^2/s
implied hopping barrier = 0.99 eV
implied capture length c = 2.00 nm
largest slope at L* = 0.040, slope squared = 1.6e-03
terrace width at that slope = 7.06 nm
mean downhill shift per atom = 0.57 nm
barrier length that cancels v = 1.35 nm
normal growth / linear smoothing at start = 3.5 %
largest second harmonic = 2.4e-03 nm
change of first harmonic at 1/rate = -5.2e-03 %
noise strength D = 6.37e-03 nm^4/s
K0(1) = 0.421, K0(2 pi) = 9.2e-04
rms noise height difference at r = L*: 0.030 nm
time to one-monolayer amplitude at L* = 612 s
L* at 840 K = 253 nm
L* at 900 K = 385 nm
\end{verbatim}
